# Classical Ionisation Field of a Bulk Exciton: a program that tests the result

```python
"""Classical ionisation field of a bulk exciton.

Result under test: equating the field energy across one exciton radius
to the binding energy gives F_I = E_b / a (atomic units). For a hydrogenic
exciton the saddle of the total potential reaches the level -E_b already
at F_s = E_b / (8 a).

Symbols: E_b binding energy, a exciton Bohr radius, eps relative
permittivity, mu reduced mass, F field magnitude, s separation measured
along the direction in which the field lowers the pair energy.
Internally all quantities are in atomic units; output is in eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
FIELD_AU_V_PER_M = const.physical_constants["atomic unit of electric field"][0]
BOHR_ANGSTROM = BOHR_M / const.angstrom
FIELD_AU_V_PER_ANGSTROM = FIELD_AU_V_PER_M * const.angstrom

binding_eV = 0.005
radius_angstrom = 120.0
E_b = binding_eV / HARTREE_EV
a = radius_angstrom / BOHR_ANGSTROM

# Derived formulas
F_I = E_b / a
eps = 1.0 / (2.0 * a * E_b)
mu = eps / a
F_s = E_b / (8.0 * a)


# Field energy of two explicit point charges on a line; field along +x
def pair_field_energy(x_electron, x_hole, field):
    charges = np.array([-1.0, 1.0])
    electrostatic_potential = -field * np.array([x_electron, x_hole])
    return float(np.dot(charges, electrostatic_potential))


def energy_drop(field, centre):
    together = pair_field_energy(centre, centre, field)
    apart = pair_field_energy(centre - 0.3 * a, centre + 0.7 * a, field)
    return together - apart


for centre in (0.0, 5.0 * a):
    F_root = brentq(lambda f: energy_drop(f, centre) / E_b - 1.0,
                    0.0, 1e-3, xtol=1e-18)
    assert abs(F_root / F_I - 1.0) < 1e-8

# Unit conversion by a separate SI route
F_SI = (binding_eV * const.e) / (const.e * radius_angstrom * const.angstrom)
assert abs(F_I * FIELD_AU_V_PER_M / F_SI - 1.0) < 1e-7

# Radial ground state with the deduced permittivity and reduced mass
step = a / 200.0
r = step * np.arange(1, 4001)
diagonal = 1.0 / (mu * step**2) - 1.0 / (eps * r)
off_diagonal = np.full(r.size - 1, -0.5 / (mu * step**2))
levels, vectors = eigh_tridiagonal(diagonal, off_diagonal,
                                   select="i", select_range=(0, 0))
E_b_grid = -levels[0]
r_peak = r[np.argmax(vectors[:, 0]**2)]
# Second-order finite differences: relative error of order (step/a)**2
assert abs(E_b_grid / E_b - 1.0) < 1e-4
assert abs(r_peak - a) < 2.0 * step


# Potential energy along the downhill axis
def axial_potential(s, field):
    return -1.0 / (eps * s) - field * s


# Internal Coulomb force at one radius, by numerical differentiation
ds = 1e-4 * a
coulomb_force = (axial_potential(a + ds, 0.0)
                 - axial_potential(a - ds, 0.0)) / (2.0 * ds)
assert abs(coulomb_force / (2.0 * F_I) - 1.0) < 1e-6


# Saddle found by numerical maximisation
def saddle(field):
    found = minimize_scalar(lambda x: -axial_potential(x * a, field) / E_b,
                            bounds=(0.05, 50.0), method="bounded",
                            options={"xatol": 1e-9})
    return found.x * a, -found.fun * E_b


F_s_over_F_I = brentq(lambda q: saddle(q * F_I)[1] / E_b + 1.0, 0.01, 1.0)
F_s_numeric = F_s_over_F_I * F_I
s_threshold, U_threshold = saddle(F_s_numeric)
s_at_FI, U_at_FI = saddle(F_I)
assert abs(F_s_numeric / F_s - 1.0) < 1e-6
assert abs(s_threshold / (4.0 * a) - 1.0) < 1e-4
assert abs(s_at_FI / (np.sqrt(2.0) * a) - 1.0) < 1e-4
assert abs(U_at_FI / (-2.0 * np.sqrt(2.0) * E_b) - 1.0) < 1e-6

# Lowest potential energy on the whole sphere through the saddle
angle = np.linspace(0.0, np.pi, 2001)


def sphere_minimum(field):
    radius = saddle(field)[0]
    energy = -1.0 / (eps * radius) + field * radius * np.cos(angle)
    return energy.min(), angle[np.argmin(energy)]


closed_min, closed_angle = sphere_minimum(0.9 * F_s)
open_min, open_angle = sphere_minimum(1.1 * F_s)
assert closed_min > -E_b > open_min
assert abs(closed_angle - np.pi) < 1e-12 and abs(open_angle - np.pi) < 1e-12


# Classical motion along the axis, launched outwards from s = a at energy -E_b
def launch(field):
    speed = np.sqrt(2.0 * (-E_b - axial_potential(a, field)) / mu)

    def motion(t, y):
        return [y[1], (field - 1.0 / (eps * y[0]**2)) / mu]

    def turned(t, y):
        return y[1]

    def escaped(t, y):
        return y[0] - 20.0 * a

    turned.terminal = True
    turned.direction = -1
    escaped.terminal = True
    run = solve_ivp(motion, (0.0, 1000.0 * mu * a**2), [a, speed],
                    events=(turned, escaped), rtol=1e-9, atol=1e-11)
    return len(run.t_events[0]) > 0, len(run.t_events[1]) > 0, run.y[0, -1]


below = launch(0.9 * F_s)
above = launch(1.1 * F_s)
strong = launch(F_I)
assert below[0] and not below[1] and below[2] < saddle(0.9 * F_s)[0]
assert above[1] and not above[0]
assert strong[1] and not strong[0]

# Worked numbers
to_V_A = FIELD_AU_V_PER_ANGSTROM
kV_per_cm = 1e5  # V/m in one kV/cm
print(f"Binding energy E_b: {binding_eV:.4f} eV")
print(f"Exciton radius a: {radius_angstrom:.1f} angstrom")
print(f"Ionisation field F_I: {F_I * to_V_A:.4e} V/angstrom")
print(f"Ionisation field F_I, converted: {F_SI / kV_per_cm:.3f} kV/cm")
print(f"Deduced relative permittivity eps: {eps:.3f} (dimensionless)")
print(f"Deduced reduced mass mu: {mu:.5f} electron masses")
print(f"Binding energy from radial grid: {E_b_grid * HARTREE_EV:.6f} eV")
print(f"Most probable separation on grid: {r_peak * BOHR_ANGSTROM:.1f} angstrom")
print(f"Coulomb force at a: {coulomb_force * to_V_A:.4e} eV/angstrom")
print(f"Coulomb force at a over F_I: {coulomb_force / F_I:.4f} (ratio)")
print(f"Saddle field F_s, numerical: {F_s_numeric * to_V_A:.4e} V/angstrom")
print(f"Saddle field F_s, converted: "
      f"{F_s_numeric * FIELD_AU_V_PER_M / kV_per_cm:.3f} kV/cm")
print(f"F_I over F_s: {F_I / F_s_numeric:.4f} (ratio)")
print(f"Saddle position at F_s: {s_threshold * BOHR_ANGSTROM:.1f} angstrom")
print(f"Saddle energy at F_s: {U_threshold * HARTREE_EV:.5f} eV")
print(f"Saddle position at F_I: {s_at_FI * BOHR_ANGSTROM:.1f} angstrom")
print(f"Saddle energy at F_I: {U_at_FI * HARTREE_EV:.5f} eV")
print(f"Sphere minimum at 0.9 F_s: {closed_min * HARTREE_EV:.5f} eV")
print(f"Sphere minimum at 1.1 F_s: {open_min * HARTREE_EV:.5f} eV")
print(f"Turning point at 0.9 F_s: {below[2] * BOHR_ANGSTROM:.1f} angstrom")
print(f"Separation reached at 1.1 F_s: {above[2] * BOHR_ANGSTROM:.1f} angstrom")
print(f"Separation reached at F_I: {strong[2] * BOHR_ANGSTROM:.1f} angstrom")
print("all assertions hold")
```

Printed output:

```
Binding energy E_b: 0.0050 eV
Exciton radius a: 120.0 angstrom
Ionisation field F_I: 4.1667e-05 V/angstrom
Ionisation field F_I, converted: 4.167 kV/cm
Deduced relative permittivity eps: 12.000 (dimensionless)
Deduced reduced mass mu: 0.05292 electron masses
Binding energy from radial grid: 0.005000 eV
Most probable separation on grid: 120.0 angstrom
Coulomb force at a: 8.3333e-05 eV/angstrom
Coulomb force at a over F_I: 2.0000 (ratio)
Saddle field F_s, numerical: 5.2083e-06 V/angstrom
Saddle field F_s, converted: 0.521 kV/cm
F_I over F_s: 8.0000 (ratio)
Saddle position at F_s: 480.0 angstrom
Saddle energy at F_s: -0.00500 eV
Saddle position at F_I: 169.7 angstrom
Saddle energy at F_I: -0.01414 eV
Sphere minimum at 0.9 F_s: -0.00474 eV
Sphere minimum at 1.1 F_s: -0.00524 eV
Turning point at 0.9 F_s: 364.7 angstrom
Separation reached at 1.1 F_s: 2400.0 angstrom
Separation reached at F_I: 2400.0 angstrom
all assertions hold
```
